# Equilibrium angles of a solder drop at a pad edge: a program that tests the result

```python
"""
Result under test: a contact line on the sharp edge between a pad (Young angle
theta_p) and a coplanar mask (Young angle theta_m > theta_p) is in equilibrium
exactly when the apparent angle theta obeys theta_p <= theta <= theta_m.
First-order energy change for outward line displacement eta:
  dE = gamma * integral[(cos theta - cos theta_m) * max(eta, 0)
                       + (cos theta_p - cos theta) * max(-eta, 0)] ds
gamma: liquid surface tension. Volume is fixed. Internally, length is measured
in pad radii R and energy in gamma*R^2. Angles are measured through the liquid.
Material inputs are rough typical values for molten tin-based solder.
"""
import numpy as np
from scipy.constants import g as gravity_acceleration
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar, root

pi = np.pi
pad_radius = 150e-6          # m
ball_diameter = 300e-6       # m
surface_tension = 0.5        # N/m
density = 7000.0             # kg/m^3
theta_p, theta_m = np.radians([30.0, 150.0])
cos_p, cos_m = np.cos(theta_p), np.cos(theta_m)
micron = 1e-6 / pad_radius   # one micrometre in pad radii


def cap_shape(volume, base):
    """Angle and free area of a spherical cap of given volume and base radius."""
    k = 6 * volume / (pi * base**3)
    t = 2 * np.sinh(np.arcsinh(k / 2) / 3)      # root of t^3 + 3t = k
    return 2 * np.arctan(t), pi * base**2 * (1 + t**2)


def cap_energy(volume, base, c_pad=cos_p, c_mask=cos_m):
    wet_pad = pi * np.minimum(base, 1.0)**2
    wet_mask = pi * np.maximum(base**2 - 1.0, 0.0)
    return cap_shape(volume, base)[1] - c_pad * wet_pad - c_mask * wet_mask


def volume_at_angle(theta):
    t = np.tan(theta / 2)
    return pi * t * (3 + t**2) / 6


volume = pi / 6 * (ball_diameter / pad_radius)**3
theta = cap_shape(volume, 1.0)[0]

# Three-dimensional drop in polar form about the pad centre.
nodes, weights = np.polynomial.legendre.leggauss(80)
alpha = (nodes + 1)[:, None] * pi / 4
w_alpha = weights[:, None] * pi / 4
phi = np.arange(48)[None, :] * 2 * pi / 48
w_phi = 2 * pi / 48
phi_line = np.arange(24000) * 2 * pi / 24000
sin_a, cos_a = np.sin(alpha), np.cos(alpha)


def polar_drop(angle, amplitude, pattern, slope, bulge):
    """Volume, free area and energy after a line displacement amplitude*pattern."""
    sphere = 1 / np.sin(angle)
    centre = -sphere * np.cos(angle)
    q = np.sqrt(sphere**2 - centre**2 * sin_a**2)
    rho0 = centre * cos_a + q
    drho0 = -centre * sin_a - centre**2 * sin_a * cos_a / q
    factor = 1 + amplitude * pattern(phi) * sin_a**3 + bulge * cos_a**2
    dfactor = (3 * amplitude * pattern(phi) * sin_a**2 * cos_a
               - 2 * bulge * sin_a * cos_a)
    rho = rho0 * factor
    rho_a = drho0 * factor + rho0 * dfactor
    rho_f = rho0 * amplitude * slope(phi) * sin_a**3
    vol = np.sum(w_alpha * w_phi * rho**3 * sin_a / 3)
    area = np.sum(w_alpha * w_phi * rho
                  * np.sqrt((rho**2 + rho_a**2) * sin_a**2 + rho_f**2))
    line = 1 + amplitude * pattern(phi_line)
    wet_pad = pi * np.mean(np.minimum(line, 1)**2)
    wet_mask = pi * np.mean(np.maximum(line**2 - 1, 0))
    return vol, area, area - cos_p * wet_pad - cos_m * wet_mask


patterns = {
    "mixed": (lambda f: 0.3 + np.cos(3 * f), lambda f: -3 * np.sin(3 * f)),
    "outward": (lambda f: 1 + 0.5 * np.cos(2 * f), lambda f: -np.sin(2 * f)),
    "inward": (lambda f: -1 - 0.5 * np.cos(2 * f), lambda f: np.sin(2 * f)),
}


def measured_slope(angle, pattern, slope, step=5e-4):
    """One-sided derivative of the energy at constant volume."""
    vol0, _, e0 = polar_drop(angle, 0.0, pattern, slope, 0.0)
    energies = []
    for amp in (step / 2, step):
        bulge = brentq(lambda c: polar_drop(angle, amp, pattern, slope, c)[0]
                       - vol0, -0.1, 0.1, xtol=1e-15, rtol=1e-14)
        energies.append(polar_drop(angle, amp, pattern, slope, bulge)[2])
    return (-3 * e0 + 4 * energies[0] - energies[1]) / step


variation_rows = []
worst_variation = 0.0
for angle in [np.radians(20), theta_p, np.radians(60), theta,
              np.radians(140), theta_m, np.radians(165)]:
    vol, area, _ = polar_drop(angle, 0.0, *patterns["mixed"], 0.0)
    cap_angle, cap_area = cap_shape(vol, 1.0)
    assert abs(cap_angle - angle) < 1e-8 and abs(cap_area / area - 1) < 1e-8
    slopes = []
    for pattern, slope in patterns.values():
        eta = pattern(phi_line)
        predicted = 2 * pi * np.mean(
            (np.cos(angle) - cos_m) * np.maximum(eta, 0)
            + (cos_p - np.cos(angle)) * np.maximum(-eta, 0))
        found = measured_slope(angle, pattern, slope)
        worst_variation = max(worst_variation, abs(found - predicted))
        slopes.append(found)
    in_window = theta_p - 1e-9 <= angle <= theta_m + 1e-9
    assert (min(slopes) > -1e-3) == in_window
    variation_rows.append((np.degrees(angle), *slopes))
assert worst_variation < 1e-3   # finite-step truncation

# Direct search for the preferred base radius of balls of several sizes.
bases = np.linspace(0.3, 3.0, 27001)
d_min = (6 * volume_at_angle(theta_p) / pi)**(1 / 3)
d_max = (6 * volume_at_angle(theta_m) / pi)**(1 / 3)
ball_rows = []
for d_um in (100, 150, 200, 300, 450, 700):
    d = d_um * micron
    v = pi * d**3 / 6
    best = bases[np.argmin(cap_energy(v, bases))]
    expected = d / d_min if d < d_min else d / d_max if d > d_max else 1.0
    assert abs(best - expected) < 2e-4          # grid spacing is 1e-4
    ball_rows.append((d_um, best / micron, np.degrees(cap_shape(v, best)[0])))

# Reversed wettability turns the edge into a maximum.
for move in (-1e-3, 1e-3):
    assert cap_energy(volume, 1 + move, cos_m, cos_p) < cap_energy(
        volume, 1.0, cos_m, cos_p)

# Energy costs of a one-micrometre uniform displacement.
unit_energy = surface_tension * pad_radius**2
force_out = surface_tension * (np.cos(theta) - cos_m)
force_in = surface_tension * (cos_p - np.cos(theta))
cost_out, cost_in = [unit_energy * (cap_energy(volume, 1 + s * micron)
                     - cap_energy(volume, 1.0)) for s in (1, -1)]
linear_out, linear_in = [2 * pi * pad_radius * f * 1e-6
                         for f in (force_out, force_in)]
assert abs(cost_out / linear_out - 1) < 0.05    # second-order terms remain
assert abs(cost_in / linear_in - 1) < 0.05


def gravity_drop(bond, vol, base):
    """Angle and energy (free area plus weight) of a drop with gravity."""
    def profile(curvature, length):
        def rhs(s, y):
            r, z, psi = y[:3]
            hoop = np.sin(psi) / r if r > 1e-9 else curvature
            disk = pi * r**2 * np.sin(psi)
            return [np.cos(psi), np.sin(psi), 2 * curvature + bond * z - hoop,
                    disk, 2 * pi * r, z * disk]
        return solve_ivp(rhs, (0, length), np.zeros(6), method="DOP853",
                         rtol=1e-11, atol=1e-13).y[:, -1]

    def mismatch(x):
        y = profile(*x)
        return [y[0] - base, y[3] - vol]
    angle0 = cap_shape(vol, base)[0]
    sphere = base / np.sin(angle0)
    solution = root(mismatch, [1 / sphere, sphere * angle0],
                    options={"xtol": 1e-11, "eps": 1e-10})
    assert np.max(np.abs(mismatch(solution.x))) < 1e-8
    y = profile(*solution.x)
    return y[2], y[4] + bond * (y[1] * y[3] - y[5])


bond = density * gravity_acceleration * pad_radius**2 / surface_tension
assert abs(gravity_drop(0.0, volume, 1.0)[0] - theta) < 1e-7
theta_gravity = gravity_drop(bond, volume, 1.0)[0]
# A much heavier drop checks that the line condition uses its actual angle.
h = 1e-3
heavy_angle = gravity_drop(0.3, volume, 1.0)[0]
heavy_slope = (gravity_drop(0.3, volume, 1 + h)[1]
               - gravity_drop(0.3, volume, 1 - h)[1]) / (2 * h)
assert abs(heavy_slope - 2 * pi * np.cos(heavy_angle)) < 1e-4
assert abs(heavy_slope - 2 * pi * np.cos(theta)) > 1e-2


def strip_equilibrium(width):
    """Energy minimum when cos(Young angle) changes linearly across a strip."""
    start = 1 - width / 2
    gradient = (cos_m - cos_p) / width

    def energy(a):
        wet = cos_p * pi * a**2 + 2 * pi * gradient * (
            (a**3 - start**3) / 3 - start * (a**2 - start**2) / 2)
        return cap_shape(volume, a)[1] - wet
    a = minimize_scalar(energy, bounds=(start, start + width),
                        method="bounded", options={"xatol": 1e-11}).x
    angle = cap_shape(volume, a)[0]
    assert abs(np.cos(angle) - cos_p - gradient * (a - start)) < 1e-4
    return a, angle


strip_base, strip_angle = strip_equilibrium(2 * micron)
half_base, _ = strip_equilibrium(1 * micron)
assert abs((strip_base - 1) / (half_base - 1) - 2) < 0.1

# Raised mask: retreat from the upper rim goes down a vertical mask wall.
rim_limit = theta_m - pi / 2
for offset, sign in ((-1, -1), (1, 1)):
    v = volume_at_angle(rim_limit + np.radians(offset))
    drop = 1e-5
    change = (cap_shape(v + pi * drop, 1.0)[1] - cap_shape(v, 1.0)[1]
              + cos_m * 2 * pi * drop)
    assert sign * change > 0

swelling, lost_film_um, mask_step_um = 0.04, 3.0, 10.0
shifts = {
    "gravity": theta_gravity - theta,
    "4 % swelling on heating and melting": cap_shape(
        volume * (1 + swelling), 1.0)[0] - theta,
    "loss of a 3 um solder film to reaction": cap_shape(
        volume - pi * lost_film_um * micron, 1.0)[0] - theta,
    "2 um wide pad-mask transition": strip_angle - theta,
    "10 um raised mask, recess filled": cap_shape(
        volume - pi * mask_step_um * micron, 1.0)[0] - theta,
}
total_shift = sum(abs(x) for x in shifts.values())
assert theta_p < theta - total_shift and theta + total_shift < theta_m

print("INPUTS (rough typical values)")
print(f"pad radius: {pad_radius*1e6:.0f} um")
print(f"ball diameter: {ball_diameter*1e6:.0f} um")
print(f"surface tension: {surface_tension*1e3:.0f} mN/m")
print(f"liquid density: {density:.0f} kg/m^3")
print(f"pad Young angle: {np.degrees(theta_p):.0f} deg")
print(f"mask Young angle: {np.degrees(theta_m):.0f} deg")
print("PINNED DROP")
print(f"solder volume: {volume*pad_radius**3*1e12:.5f} mm^3 x 1e-3")
print(f"(d/R)^3: {(ball_diameter/pad_radius)**3:.4f}")
print(f"t = tan(theta/2): {np.tan(theta/2):.4f}")
print(f"apparent angle: {np.degrees(theta):.2f} deg")
print(f"cosines pad, apparent, mask: {cos_p:.4f}, {np.cos(theta):.4f}, {cos_m:.4f}")
print(f"resistance to outward motion: {force_out*1e3:.1f} mN/m")
print(f"resistance to inward motion: {force_in*1e3:.1f} mN/m")
print(f"1 um outward, direct and linear: {cost_out*1e9:.4f}, {linear_out*1e9:.4f} nJ")
print(f"1 um inward, direct and linear: {cost_in*1e9:.4f}, {linear_in*1e9:.4f} nJ")
print(f"smallest pinned ball diameter: {d_min/micron:.1f} um")
print(f"largest pinned ball diameter: {d_max/micron:.1f} um")
print("BALL DIAMETER (um), BASE RADIUS (um), ANGLE (deg), by energy search")
for row in ball_rows:
    print(f"{row[0]:4d}  {row[1]:7.2f}  {row[2]:7.2f}")
print("ENERGY SLOPES / (gamma R^2): angle (deg), mixed, outward, inward")
for row in variation_rows:
    print(f"{row[0]:7.2f}  " + "  ".join(f"{x + 0.0:8.4f}" for x in row[1:]))
print(f"largest slope error against formula: {worst_variation:.1e} gamma R^2")
print("NEGLECTED EFFECTS: change of apparent angle")
print(f"Bond number: {bond:.5f} (dimensionless)")
for label, shift in shifts.items():
    print(f"{label}: {np.degrees(shift):+.3f} deg")
print(f"sum of magnitudes: {np.degrees(total_shift):.2f} deg")
print(f"line offset in 2 um transition: {(strip_base-1)/micron:+.3f} um")
print(f"line offset in 1 um transition: {(half_base-1)/micron:+.3f} um")
print(f"lower angle limit on a raised vertical rim: {np.degrees(rim_limit):.1f} deg")
print(f"margin to pad limit: {np.degrees(theta-theta_p):.2f} deg")
print(f"margin to mask limit: {np.degrees(theta_m-theta):.2f} deg")
print("finished without a failed check")
```

Output:

```
INPUTS (rough typical values)
pad radius: 150 um
ball diameter: 300 um
surface tension: 500 mN/m
liquid density: 7000 kg/m^3
pad Young angle: 30 deg
mask Young angle: 150 deg
PINNED DROP
solder volume: 14.13717 mm^3 x 1e-3
(d/R)^3: 8.0000
t = tan(theta/2): 1.5127
apparent angle: 113.07 deg
cosines pad, apparent, mask: 0.8660, -0.3918, -0.8660
resistance to outward motion: 237.1 mN/m
resistance to inward motion: 628.9 mN/m
1 um outward, direct and linear: 0.2264, 0.2235 nJ
1 um inward, direct and linear: 0.5929, 0.5927 nJ
smallest pinned ball diameter: 140.6 um
largest pinned ball diameter: 597.4 um
BALL DIAMETER (um), BASE RADIUS (um), ANGLE (deg), by energy search
 100   106.71    30.00
 150   150.00    35.72
 200   150.00    68.72
 300   150.00   113.07
 450   150.00   138.91
 700   175.75   150.00
ENERGY SLOPES / (gamma R^2): angle (deg), mixed, outward, inward
  20.00    5.3925   11.3457   -0.4629
  30.00    5.2536   10.8828    0.0000
  60.00    4.5637    8.5830    2.2998
 113.07    2.8827    2.9796    7.9032
 140.00    2.1772    0.6282   10.2546
 150.00    1.9888   -0.0000   10.8828
 165.00    1.8005   -0.6277   11.5105
largest slope error against formula: 4.7e-06 gamma R^2
NEGLECTED EFFECTS: change of apparent angle
Bond number: 0.00309 (dimensionless)
gravity: +0.073 deg
4 % swelling on heating and melting: +1.098 deg
loss of a 3 um solder film to reaction: -0.429 deg
2 um wide pad-mask transition: -0.253 deg
10 um raised mask, recess filled: -1.468 deg
sum of magnitudes: 3.32 deg
line offset in 2 um transition: +0.448 um
line offset in 1 um transition: +0.225 um
lower angle limit on a raised vertical rim: 60.0 deg
margin to pad limit: 83.07 deg
margin to mask limit: 36.93 deg
finished without a failed check
```
